# Temperature Scaling of the Radiative Coefficient for Nondegenerate Carriers: test program

```python
"""Radiative coefficient of nondegenerate carriers in d dimensions.
Result under test: B_d = (W0/2) * Lambda**d,
Lambda = sqrt(2 pi / ((m_e + m_h) kT)) in atomic units, so B_d ~ T**(-d/2).
W0: emission rate of one electron into an empty valence pair at the same k
(summed over the pair); m_e, m_h: electron and hole masses; kT: thermal energy.
R = B_d n p, where n and p are densities per d-dimensional volume.
Internal units are Hartree atomic units; printed units are stated.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit
from numpy.polynomial import legendre as leg

EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_CM = sc.physical_constants["atomic unit of length"][0] * 100
BOHR_NM = BOHR_CM * 1e7
TIME_S = sc.physical_constants["atomic unit of time"][0]
KB = sc.physical_constants["Boltzmann constant in eV/K"][0] / EV
C = 1 / sc.fine_structure

# Rough typical parameters of GaAs
m_e, m_h, m_l = 0.067, 0.50, 0.08
gap_eV, kane_eV, index, eps = 1.42, 25.0, 3.6, 12.9
gap_slope_eV = -0.45e-3          # rough gap drift per kelvin
mass_low, mass_high = 0.40, 0.70  # rough spread of heavy-hole mass
T, T_low, T_high = 300.0, 200.0, 400.0
density_cm3, width_nm = 1e17, 8.0

gap = gap_eV / EV
P2 = kane_eV / EV / 2
kT = KB * T
m_r = m_e * m_h / (m_e + m_h)
M = m_e + m_h


def emission_rate(omega, p_squared):
    return 4 * index * omega * p_squared / (3 * C**3)


W0 = emission_rate(gap, P2)


def thermal_length(mass, kt):
    return np.sqrt(2 * np.pi / (mass * kt))


def B_formula(d, kt):
    return W0 / 2 * thermal_length(M, kt)**d


# ---- explicit sums over allowed wavevectors of a periodic box ----
def B_lattice(d, kt, holes=(m_h,), q=0.0, rate_follows_energy=False):
    """Sum Fermi occupations at low fugacity; q is the photon wavevector."""
    reduced = [m_e * m / (m_e + m) for m in holes]
    step = 0.9 * np.sqrt(min(reduced) * KB * T_low)
    count = int(np.ceil(7 * np.sqrt(max(holes) * KB * T_high) / step))
    axis = step * np.arange(-count, count + 1)
    grid = np.meshgrid(*[axis] * d, indexing="ij", sparse=True)
    k2 = sum(a**2 for a in grid)
    log_z = np.log(1e-7)
    cell = (step / (2 * np.pi))**d
    n = 2 * cell * expit(log_z - k2 / (2 * m_e * kt)).sum()
    k2_electron = k2 + 2 * q * grid[0] + q * q
    f_e = expit(log_z - k2_electron / (2 * m_e * kt))
    p = rate = 0.0
    for mass, red in zip(holes, reduced):
        f_h = expit(log_z - k2 / (2 * mass * kt))
        p += 2 * cell * f_h.sum()
        w = W0 * (1 + k2 / (2 * red) / gap) if rate_follows_energy else W0
        rate += 2 * cell * (w * f_e * f_h).sum()
    return rate / (n * p)


exponents = []
for d in (1, 2, 3):
    b_cold, b_hot = (B_lattice(d, KB * t) for t in (T_low, T_high))
    assert abs(b_cold / B_formula(d, KB * T_low) - 1) < 1e-5
    assert abs(b_hot / B_formula(d, KB * T_high) - 1) < 1e-5
    exponents.append(np.log(b_hot / b_cold) / np.log(T_high / T_low))
    assert abs(exponents[-1] + d / 2) < 1e-5
    ratio = B_lattice(d, kT, rate_follows_energy=True) / B_formula(d, kT)
    assert abs(ratio - (1 + d * kT / (2 * gap))) < 1e-5
    q_test = 0.5 * np.sqrt(2 * M * kT)
    ratio = B_lattice(d, kT, q=q_test) / B_formula(d, kT)
    assert abs(ratio - np.exp(-q_test**2 / (2 * M * kT))) < 1e-5

# ---- light holes at the same band edge ----
m_rl = m_e * m_l / (m_e + m_l)
light_factor = ((m_r**1.5 + m_rl**1.5) / (m_h**1.5 + m_l**1.5)
                / (m_r / m_h)**1.5)
for t in (T_low, T_high):
    ratio = B_lattice(3, KB * t, holes=(m_h, m_l)) / B_formula(3, KB * t)
    assert abs(ratio / light_factor - 1) < 1e-5

# ---- emission rate: golden rule summed over directions, polarizations ----
rng = np.random.default_rng(4)
p_vec = rng.normal(size=3) + 1j * rng.normal(size=3)
x_nodes, x_weights = np.polynomial.legendre.leggauss(12)
angles = 2 * np.pi * np.arange(24) / 24
angular = 0.0
for cos_t, weight in zip(x_nodes, x_weights):
    sin_t = np.sqrt(1 - cos_t**2)
    for a in angles:
        e1 = np.array([cos_t * np.cos(a), cos_t * np.sin(a), -sin_t])
        e2 = np.array([-np.sin(a), np.cos(a), 0.0])
        strength = abs(e1 @ p_vec)**2 + abs(e2 @ p_vec)**2
        angular += weight * 2 * np.pi / 24 * strength
mode_density = index**3 * gap**2 / (2 * np.pi * C)**3
golden = 2 * np.pi * mode_density * 2 * np.pi / (gap * index**2) * angular
p_norm = np.vdot(p_vec, p_vec).real
assert abs(golden / emission_rate(gap, p_norm) - 1) < 1e-10

# ---- strength of heavy and light pairs for an arbitrary k direction ----
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L_op = [np.kron(-1j * levi[a], np.eye(2)) for a in range(3)]
S_op = [np.kron(np.eye(3), pauli[a] / 2) for a in range(3)]
direction = rng.normal(size=3)
direction /= np.linalg.norm(direction)
H_spin = sum(10 * L_op[a] @ S_op[a] + direction[a] * (L_op[a] + S_op[a])
             for a in range(3))
states = np.linalg.eigh(H_spin)[1].reshape(3, 2, 6)
heavy_strength = (abs(states[:, :, [2, 5]])**2).sum(axis=(0, 2))
light_strength = (abs(states[:, :, [3, 4]])**2).sum(axis=(0, 2))
assert np.allclose(heavy_strength, 1, atol=1e-10)
assert np.allclose(light_strength, 1, atol=1e-10)


# ---- Coulomb contact factor; lengths in exciton radii, energies in Ry ----
def contact_diagonal(d, theta, screening=0.0):
    """Thermal pair density at contact relative to free particles."""
    radius, size = 6.0, 60
    x, w = leg.leggauss(120)
    r, w = radius * (x + 1) / 2, w * radius / 2
    poly = leg.legvander(x, size - 1)
    slope = leg.legval(x, leg.legder(np.eye(size), axis=0)).T
    phi = (1 - x)[:, None] * poly
    dphi = (-poly + (1 - x)[:, None] * slope) * 2 / radius
    measure = w * r**(d - 1)
    overlap = phi.T @ (measure[:, None] * phi)
    potential = -2 * np.exp(-screening * r) / r
    ham = (dphi.T @ (measure[:, None] * dphi)
           + phi.T @ ((measure * potential)[:, None] * phi))
    energy, vec = eigh(ham, overlap)
    at_zero = 2.0 * (-1.0)**np.arange(size)
    solid = 4 * np.pi if d == 3 else 2 * np.pi
    dens = (at_zero @ vec)**2 / solid
    return (4 * np.pi / theta)**(d / 2) * (dens * np.exp(-energy / theta)).sum()


def contact_states(d, theta):
    """Bound and scattering parts from the Coulomb wave functions."""
    nu = np.arange(1, 4001) - (0.0 if d == 3 else 0.5)
    bound = ((4 * np.pi / theta)**(d / 2)
             * (np.exp(1 / (theta * nu**2)) / (np.pi * nu**3)).sum())

    def integrand(t):
        x = 2 * np.pi / (np.sqrt(theta) * t)
        if d == 3:
            return 4 / np.sqrt(np.pi) * t**2 * np.exp(-t*t) * x / -np.expm1(-x)
        return 2 * t * np.exp(-t * t) * 2 / (1 + np.exp(-x))
    return bound, quad(integrand, 0, 8)[0]


rydberg = m_r / (2 * eps**2)
exciton_radius = eps / m_r
density = density_cm3 * BOHR_CM**3


def debye_length(kt):
    return np.sqrt(eps * kt / (4 * np.pi * 2 * density))


def screened(t):
    return contact_diagonal(3, KB * t / rydberg,
                            exciton_radius / debye_length(KB * t))


theta = kT / rydberg
coulomb = {}
for d in (2, 3):
    coulomb[d] = contact_states(d, theta)
    assert abs(contact_diagonal(d, theta) / sum(coulomb[d]) - 1) < 1e-3
log_step = np.log(310 / 290)
bare_exp = -1.5 + np.log(contact_diagonal(3, KB * 310 / rydberg)
                         / contact_diagonal(3, KB * 290 / rydberg)) / log_step
screen_exp = -1.5 + np.log(screened(310) / screened(290)) / log_step

# ---- degeneracy and nonparabolicity in three dimensions ----
k = np.linspace(0, 9 * np.sqrt(2 * m_h * kT), 20001)
shell = k**2 / np.pi**2          # includes spin degeneracy two


def degenerate_ratio(n_cm3):
    n = n_cm3 * BOHR_CM**3
    occupations = []
    for mass in (m_e, m_h):
        e = k**2 / (2 * mass * kT)
        eta = brentq(lambda y: np.log(trapezoid(shell * expit(y - e), k) / n),
                     -30, 30)
        occupations.append(expit(eta - e))
    rate = W0 * trapezoid(shell * occupations[0] * occupations[1], k)
    return rate / n**2 / B_formula(3, kT)


assert abs(degenerate_ratio(1e13) - 1) < 1e-3
alpha = (1 - m_e)**2 / gap
kin = k**2 / (2 * m_e)
bent = (np.sqrt(1 + 4 * alpha * kin) - 1) / (2 * alpha)
hole_weight = np.exp(-k**2 / (2 * m_h * kT))


def electron_share(energy):
    boltz = np.exp(-energy / kT)
    return trapezoid(shell * boltz * hole_weight, k) / trapezoid(shell * boltz, k)


nonparabolic = electron_share(bent) / electron_share(kin)


# ---- higher subbands between infinite walls ----
def subband_factor(width):
    j = np.arange(1, 6001)
    a_e, a_h = (np.pi**2 / (2 * m * width**2 * kT) for m in (m_e, m_h))
    s = [np.exp(-a * (j**2 - 1)).sum() for a in (a_e + a_h, a_e, a_h)]
    return s[0] / (s[1] * s[2])


wide = 2000 / BOHR_NM
assert abs(B_formula(2, kT) * subband_factor(wide) * wide
           / B_formula(3, kT) - 1) < 0.01
width = width_nm / BOHR_NM
sub = subband_factor(width)
shift = np.pi**2 / (2 * m_r * width**2)

q_photon = index * gap / C
B3 = B_formula(3, kT) * BOHR_CM**3 / TIME_S
print("Inputs (rough GaAs): m_e, m_h, m_light =", m_e, m_h, m_l, "m0")
print("gap, Kane energy =", gap_eV, kane_eV, "eV")
print("refractive index, static permittivity =", index, eps)
print("density n=p =", f"{density_cm3:.1e} cm^-3; T = {T:.0f} K")
print(f"kT = {kT*EV*1e3:.2f} meV")
print(f"reduced mass = {m_r:.4f} m0; total mass = {M:.3f} m0")
print(f"P^2 = {P2:.4f} a.u.")
print(f"W0 = {W0:.3e} a.u. = {W0/TIME_S:.3e} s^-1")
print(f"1/W0 = {TIME_S/W0*1e9:.3f} ns")
print(f"Lambda(300 K) = {thermal_length(M, kT)*BOHR_NM:.3f} nm")
for t in (T_low, T, T_high):
    print(f"B_3({t:.0f} K) = "
          f"{B_formula(3, KB*t)*BOHR_CM**3/TIME_S:.3e} cm^3/s")
print(f"B_3(300 K) = {B_formula(3, kT):.3e} a.u.")
print(f"ideal B_2(300 K) = {B_formula(2, kT)*BOHR_CM**2/TIME_S:.3e} cm^2/s")
print(f"ideal B_1(300 K) = {B_formula(1, kT)*BOHR_CM/TIME_S:.3e} cm/s")
print("exponents from state sums, d=1,2,3:",
      " ".join(f"{e:.5f}" for e in exponents))
print(f"R = B_3 n p = {B3*density_cm3**2:.3e} cm^-3 s^-1")
print(f"initial lifetime 1/(B_3 n) = {1e9/(B3*density_cm3):.1f} ns")
print("Neglected effects: factors on B_3 at 300 K unless stated")
print(f"light holes: {light_factor:.3f}")
for mass in (mass_low, mass_high):
    print(f"heavy mass {mass:.2f} m0: {(M/(m_e+mass))**1.5:.3f}")
for n_cm3 in (1e17, 1e18):
    print(f"degeneracy at n=p={n_cm3:.0e} cm^-3: {degenerate_ratio(n_cm3):.3f}")
print(f"nonparabolicity coefficient = {alpha/EV:.3f} eV^-1")
print(f"conduction-band nonparabolicity: {nonparabolic:.3f}")
print(f"photon energy above gap: {1+1.5*kT/gap:.4f}")
print(f"photon momentum: {np.exp(-q_photon**2/(2*M*kT)):.5f}")
print(f"gap drift input = {gap_slope_eV*1e3:.2f} meV/K")
print(f"gap drift, change of exponent: {T*gap_slope_eV/gap_eV:.3f}")
print(f"exciton Rydberg = {rydberg*EV*1e3:.2f} meV")
print(f"exciton radius = {exciton_radius*BOHR_NM:.2f} nm")
print(f"Debye length = {debye_length(kT)*BOHR_NM:.2f} nm")
print(f"Coulomb 3D unscreened: bound part {coulomb[3][0]:.3f}, "
      f"scattering part {coulomb[3][1]:.3f}")
print(f"Coulomb 3D unscreened total: {sum(coulomb[3]):.3f}")
print(f"Coulomb 3D Debye-screened: {screened(T):.3f}")
print(f"3D exponent, unscreened Coulomb: {bare_exp:.3f}")
print(f"3D exponent, screened at fixed density: {screen_exp:.3f}")
print(f"Coulomb strict 2D unscreened, factor on B_2: {sum(coulomb[2]):.2f}")
print(f"well and wire width = {width_nm:.1f} nm")
print(f"higher subbands: factor on B_2 {sub:.3f}, on B_1 {sub**2:.3f}")
print(f"confinement shift per confined axis = {shift*EV*1e3:.1f} meV")
print(f"W0 factor from shift: well {1+shift/gap:.3f}, wire {1+2*shift/gap:.3f}")
print("OK")
```

It prints:

```
Inputs (rough GaAs): m_e, m_h, m_light = 0.067 0.5 0.08 m0
gap, Kane energy = 1.42 25.0 eV
refractive index, static permittivity = 3.6 12.9
density n=p = 1.0e+17 cm^-3; T = 300 K
kT = 25.85 meV
reduced mass = 0.0591 m0; total mass = 0.567 m0
P^2 = 0.4594 a.u.
W0 = 4.471e-08 a.u. = 1.848e+09 s^-1
1/W0 = 0.541 ns
Lambda(300 K) = 5.715 nm
B_3(200 K) = 3.170e-10 cm^3/s
B_3(300 K) = 1.725e-10 cm^3/s
B_3(400 K) = 1.121e-10 cm^3/s
B_3(300 K) = 2.816e-02 a.u.
ideal B_2(300 K) = 3.019e-04 cm^2/s
ideal B_1(300 K) = 5.282e+02 cm/s
exponents from state sums, d=1,2,3: -0.50000 -1.00000 -1.50000
R = B_3 n p = 1.725e+24 cm^-3 s^-1
initial lifetime 1/(B_3 n) = 58.0 ns
Neglected effects: factors on B_3 at 300 K unless stated
light holes: 1.396
heavy mass 0.40 m0: 1.338
heavy mass 0.70 m0: 0.636
degeneracy at n=p=1e+17 cm^-3: 0.987
degeneracy at n=p=1e+18 cm^-3: 0.884
nonparabolicity coefficient = 0.613 eV^-1
conduction-band nonparabolicity: 0.987
photon energy above gap: 1.0273
photon momentum: 0.99826
gap drift input = -0.45 meV/K
gap drift, change of exponent: -0.095
exciton Rydberg = 4.83 meV
exciton radius = 11.55 nm
Debye length = 9.60 nm
Coulomb 3D unscreened: bound part 1.620, scattering part 3.292
Coulomb 3D unscreened total: 4.912
Coulomb 3D Debye-screened: 3.398
3D exponent, unscreened Coulomb: -2.328
3D exponent, screened at fixed density: -1.841
Coulomb strict 2D unscreened, factor on B_2: 14.85
well and wire width = 8.0 nm
higher subbands: factor on B_2 0.779, on B_1 0.607
confinement shift per confined axis = 99.4 meV
W0 factor from shift: well 1.070, wire 1.140
OK
```
